Interface charge from flat-band voltages at two oxide thicknesses

**Question**

Two metal-oxide-silicon capacitors have SiO₂ thicknesses d₁ = 10 nm and d₂ = 20 nm. Their gates, silicon doping and temperature are the same. Capacitance-voltage measurements show that the flat-band voltage V_FB of the thicker capacitor is lower, in the algebraic sense, by 0.10 V:

ΔV = V_FB(d₂) − V_FB(d₁) = −0.10 V.

The flat-band voltage is the gate voltage, measured from the silicon bulk, at which the silicon bands are flat up to the oxide. Unless a part says otherwise, assume that the oxide contains no charge except a uniform sheet Q_i per area at the Si/SiO₂ interface, equal in both samples. Take the relative permittivity of SiO₂ as 3.9, with ε₀ = 8.8542 × 10⁻¹² F/m and q = 1.6022 × 10⁻¹⁹ C. The gate is a good conductor.

**(a) Derive the relation between V_FB, Q_i and the oxide thickness d.**

Let x run from the gate at x = 0 to the interface at x = d, and let ψ(x) be the electrostatic potential, with ψ = 0 in the silicon bulk. A voltmeter compares Fermi levels, not electrostatic potentials. If W_m and W_s are the work functions of gate and silicon, the two Fermi levels are

E_F(gate) = −qψ(0) − W_m,  E_F(silicon) = −W_s.

The gate voltage is minus their difference divided by q:

V_G = −[E_F(gate) − E_F(silicon)]/q = ψ(0) + φ_ms,  φ_ms = (W_m − W_s)/q.

At flat band the potential is constant throughout the silicon, so ψ(d) = 0 and the silicon field is zero. Apply Gauss's law to a thin box around the interface, with the field E positive towards the silicon:

ε_si E_si − ε_ox E_ox = Q_i.

Since E_si = 0,

E_ox = −Q_i/ε_ox.

The oxide has no charge in its volume, so this field is the same at every x between gate and interface. Integrating E = −dψ/dx gives

ψ(d) − ψ(0) = −E_ox d = Q_i d/ε_ox.

With ψ(d) = 0 this is ψ(0) = −Q_i d/ε_ox. Substitution in the expression for V_G gives

V_FB = φ_ms − Q_i d/ε_ox.

The physical picture fixes the sign. Positive interface charge would attract electrons to the silicon surface and bend the bands. To keep them flat, the gate must carry the whole balancing charge −Q_i, which requires a more negative gate voltage. The gate charge is the same for both thicknesses, but in the thicker oxide the field between the two charges extends over a longer distance and produces a larger voltage.

**(b) Find the sign and size of the interface charge, and the oxide field at flat band.**

Write the result of (a) for both samples and subtract. The common term φ_ms cancels:

ΔV = −Q_i (d₂ − d₁)/ε_ox.

Solving for the charge,

Q_i = −ε_ox ΔV/(d₂ − d₁).

Because ΔV is negative while d₂ − d₁ is positive, Q_i is positive. The oxide permittivity is

ε_ox = 3.9 × 8.8542 × 10⁻¹² F/m = 3.4531 × 10⁻¹¹ F/m.

Therefore

Q_i = (3.4531 × 10⁻¹¹ F/m)(0.10 V)/(10 × 10⁻⁹ m) = 3.453 × 10⁻⁴ C/m².

The units agree, since F·V = C. Dividing by the elementary charge gives the net number per area:

N_i = Q_i/q = 2.155 × 10¹⁵ m⁻² = 2.155 × 10¹¹ cm⁻².

To the two digits of the voltage shift, N_i = 2.2 × 10¹¹ cm⁻².

The magnitude of the oxide field follows from the same slope:

|E_ox| = Q_i/ε_ox = |ΔV|/(d₂ − d₁) = 0.10 V/10 nm = 0.10 MV/cm.

This charge is a net value. Equal amounts of positive and negative charge at the interface would cancel in Gauss's law. It also includes any charge held by interface traps when the bands are flat, so the method does not separate fixed charge from trapped charge.

**(c) The silicon is p-type with acceptor density N_A. Derive the capacitance that marks flat band on the measured curve. Then find both flat-band voltages for φ_ms = −0.90 V, N_A = 10¹⁶ cm⁻³ and a temperature of 300 K.**

Near flat band, minority electrons can be neglected. Take the acceptors as fully ionized and let the holes follow Boltzmann statistics. With the thermal voltage v_T = k_B T/q, the charge density in the silicon is

ρ = qN_A[exp(−ψ/v_T) − 1] ≈ −qN_A ψ/v_T,

where the last form holds for |ψ| much smaller than v_T. Let z be the depth into the silicon. Poisson's equation, ε_si d²ψ/dz² = −ρ, becomes

d²ψ/dz² = ψ/L²,  L = √[ε_si v_T/(qN_A)].

The solution that vanishes in the bulk is ψ = ψ_s exp(−z/L), where ψ_s is the surface potential. Integrating the charge density over depth gives the silicon charge per area:

Q_s = −(qN_A/v_T) ψ_s L = −ε_si ψ_s/L.

The last step uses qN_A/v_T = ε_si/L². Now change the gate voltage slightly from flat band while the interface charge stays fixed. The gate charge changes by δQ_G = −δQ_s = ε_si δψ_s/L. The voltage change is shared between silicon and oxide:

δV_G = δψ_s + δQ_G d/ε_ox = δQ_G (L/ε_si + d/ε_ox).

The flat-band capacitance per area is therefore

C_FB = δQ_G/δV_G = 1/(d/ε_ox + L/ε_si).

The voltage at which the measured capacitance equals C_FB is V_FB, provided that the signal is too fast for the minority electrons to follow. If they do follow, the capacitance rises again in inversion and can pass C_FB a second time; V_FB is then the more negative of the two voltages. The derivation requires a test signal slow enough for the holes to follow but too fast for the interface traps. Traps that follow the signal add a capacitance that C_FB does not contain.

For relative silicon permittivity 11.7 and v_T = 25.9 mV, L is 40.9 nm. The relation of (a) gives

V_FB(d₁) = −0.90 V − (0.10 V/10 nm)(10 nm) = −1.00 V,

V_FB(d₂) = −0.90 V − (0.10 V/10 nm)(20 nm) = −1.10 V.

A numerical solution of the nonlinear Poisson equation, with the charge from (b) placed at the interface, provides a separate test. Its capacitance reaches C_FB at −1.0000 V and −1.1000 V, and the surface potential there is zero within 0.1 mV. This confirms the electrostatics and the reading of the curve. It cannot show that two real samples have equal charges.

**(d) Suppose that the charged sheet lies inside the oxide, at the same distance s from the silicon in both samples. What changes? What if it lies instead at a fixed distance t from the gate?**

At flat band there is no field between the sheet and the silicon, since the silicon carries no net charge. The field −Q_i/ε_ox exists over the distance d − s between gate and sheet. Repeating the integration in (a) gives

V_FB = φ_ms − Q_i(d − s)/ε_ox.

The extra term Q_i s/ε_ox is the same for both thicknesses and cancels in ΔV. For s = 1 nm it raises each flat-band voltage by

(0.10 V/10 nm)(1 nm) = 10 mV,

while the charge found from the two thicknesses remains 2.155 × 10¹¹ cm⁻². A determination from one sample and a known φ_ms would not have this protection.

For a sheet at a fixed distance t from the gate, the field exists over the distance t, so

V_FB = φ_ms − Q_i t/ε_ox.

This does not depend on d. Such a charge leaves ΔV unchanged, however large it is, provided that it is equal in both samples. The thickness method therefore detects charge that stays near the silicon as the oxide grows thicker, and misses charge that stays near the gate.

**(e) Besides the interface sheet, let the oxide contain a uniform positive charge of number density N_b. What does the formula of (b) then measure? Evaluate the error for N_b = 10¹⁶ cm⁻³, and find what a third sample of 30 nm could reveal.**

Divide the oxide into thin layers. A layer between x and x + dx carries the charge qN_b dx at distance x from the gate. By (d) it contributes −qN_b x dx/ε_ox to V_FB. The contributions add because the potential in the oxide is linear in the charge:

−(qN_b/ε_ox) ∫₀ᵈ x dx = −qN_b d²/(2ε_ox).

Hence

V_FB = φ_ms − qN_i d/ε_ox − qN_b d²/(2ε_ox).

Insert this in the two-thickness formula and call the result N_app:

N_app = N_i + N_b(d₂² − d₁²)/[2(d₂ − d₁)].

Since d₂² − d₁² = (d₂ − d₁)(d₂ + d₁),

N_app = N_i + N_b(d₁ + d₂)/2.

The mean thickness is 15 nm = 1.5 × 10⁻⁶ cm, so the added term is

(10¹⁶ cm⁻³)(1.5 × 10⁻⁶ cm) = 1.5 × 10¹⁰ cm⁻².

If the true sheet has the density found in (b), the formula reports 2.305 × 10¹¹ cm⁻², which is 7.0% above the true value. Two voltages do not reveal this, because a straight line passes through any two points.

With three equally spaced thicknesses, the terms constant and linear in d cancel in the second difference. For the quadratic term, with spacing Δ = 10 nm,

(d + Δ)² − 2d² + (d − Δ)² = 2Δ².

Therefore

V_FB(30 nm) − 2V_FB(20 nm) + V_FB(10 nm) = −qN_b Δ²/ε_ox = −4.64 mV.

A non-zero value shows that the simple model fails, but does not identify the cause. If the interface charge itself varied as A + Bd, its contribution −(A + Bd)d/ε_ox would also contain d². Conversely, a straight line does not prove the model: a work-function term that varied linearly with thickness would keep the line straight and change its slope.

**(f) Let the thicker sample have 10% more interface charge than the thinner one. How large is the error, relative to the charge of the thinner sample?**

Let the sheet densities be N₁ and N₂ = (1 + δ)N₁. The voltage difference is

ΔV = −q(N₂d₂ − N₁d₁)/ε_ox.

The two-thickness formula then returns

N_app = (N₂d₂ − N₁d₁)/(d₂ − d₁).

Insert N₂ and separate the part proportional to δ:

N_app = N₁[(d₂ − d₁) + δd₂]/(d₂ − d₁) = N₁[1 + δd₂/(d₂ − d₁)].

Here d₂/(d₂ − d₁) = 2, so δ = 0.10 gives an error of 20%. For N₁ = 2.155 × 10¹¹ cm⁻² the reported value is 2.586 × 10¹¹ cm⁻².

The amplification arises because the charge difference acts over the full thickness d₂, while the formula divides by the smaller length d₂ − d₁. It grows without limit as the two thicknesses approach each other. At δ = −(d₂ − d₁)/d₂ = −0.5 the formula returns zero although both samples are charged: half the charge at twice the distance gives the same voltage.

**(g) The voltage difference has a standard error of 5 mV, and each thickness has an independent standard error of 0.2 nm. Find the error of N_i. Could the third sample of part (e) then expose the bulk charge considered there?**

Let D = d₂ − d₁. The magnitude of the charge density is ε_ox|ΔV|/(qD), so to first order its relative changes are those of |ΔV| and D, with opposite signs. The voltage contributes

5 mV/100 mV = 5.0%.

Independent errors add in squares, so the error of D is √2 × 0.2 nm, and the thickness contributes

√2 × 0.2 nm/10 nm = 2.8%.

Together they give

√[(5.0%)² + (2.8%)²] = 5.7%,

or 1.2 × 10¹⁰ cm⁻². Within the model, the result is N_i = (2.2 ± 0.1) × 10¹¹ cm⁻². This treats the voltage and thickness errors as independent, which fails if C_FB is computed from the measured d as in (c). Near flat band the silicon capacitance is (ε_si/L)(1 − ψ_s/3v_T), so a thickness overestimated by δd moves the voltage read at C_FB upward by 3v_T(δd/ε_ox)(d/ε_ox + L/ε_si)/(L/ε_si)². For δd = 0.2 nm this is 2.0 mV for the thin oxide and 2.8 mV for the thick one. In each sample this shift changes N_i in the same sense as the error in D. The thickness part then rises from 2.8% to 6.2% and the total to 8.0%, or 1.7 × 10¹⁰ cm⁻².

For the third sample, let each flat-band voltage have an independent error σ. A difference of two has error √2 σ = 5 mV. The second difference has coefficients 1, −2 and 1, so its error is √(1 + 4 + 1) σ = √6 σ, which is √3 times 5 mV. This already exceeds the expected signal of 4.64 mV before thickness errors are included. One measurement of this quality on each of three samples would not reliably expose the bulk charge, although that charge changes the answer by 7.0%.

The permittivity is a further input, and N_i is proportional to it if the thicknesses are measured independently, for example by optical means. If instead the oxide capacitances per area C₁ and C₂ are measured, then d/ε_ox = 1/C for each sample and

Q_i = −ΔV/(1/C₂ − 1/C₁).

In that form neither the thickness nor the permittivity is needed separately.

**(h) Compare the example with a real thermally oxidized silicon capacitor with an n⁺ polysilicon gate. Estimate the effects of strong oxide field, tunnelling, hole degeneracy, unequal temperatures and the discreteness of the charge.**

The thicknesses, the doping and φ_ms = −0.90 V lie near the regime of such a capacitor; φ_ms runs from about −0.91 V to −0.98 V for gate doping from 2 × 10¹⁹ to 10²⁰ cm⁻³. A polysilicon gate is not the ideal conductor assumed above. Its screening length of about 0.6 to 1 nm adds a series capacitance that C_FB of (c) does not contain. In a classical estimate this shifts each reading by 4 to 8 mV and the inferred charge by about 1%. The interface charge is on the high side: a well-annealed thermal oxide on (100) silicon has very roughly 10¹⁰ to 10¹¹ cm⁻². In real samples the assumption of equal charge is open to doubt, because oxides grown for different times have different thermal histories. By (f), a mismatch of 10% moves the result by 20%, more than the combined measurement error in (g). Thinning parts of one oxide by etching keeps a common interface, and helps if the etch and the later gate process do not themselves alter the charge.

The flat-band field of 0.10 MV/cm is about one hundredth of a rough breakdown field of 10 MV/cm. For tunnelling, take a rough barrier U = 3.1 eV and an effective mass m of 0.4 electron masses. The semiclassical transmission through the thinner oxide, with the prefactor set to one, is

T ≈ exp{−(2/ħ) ∫₀ᵈ √[2m(U − q|E_ox|x)] dx} ≈ 10⁻⁴⁹.

Direct tunnelling through a perfect oxide is therefore negligible here. Leakage through defects is not covered by this estimate.

With a rough effective density of valence-band states N_v = 3 × 10¹⁹ cm⁻³, the ratio N_A/N_v is 3.3 × 10⁻⁴. This is roughly the hole occupation at the band edge, so Boltzmann statistics are adequate. The hole statistics enter the flat-band capacitance and φ_ms, but not the slope derived from Gauss's law.

A temperature mismatch matters more. If the gate Fermi level lies at the conduction-band edge, then with band gap E_g

φ_ms = −E_g/q + (k_B T/q) ln(N_v/N_A).

Because N_v varies as T^(3/2), differentiation at fixed gap gives

dφ_ms/dT = (k_B/q)[ln(N_v/N_A) + 3/2] = 0.82 mV/K.

One kelvin between the two measurements thus changes the inferred charge by about 0.8%. If the thicker sample is the warmer one, its φ_ms is less negative, the measured fall of V_FB is too small, and the charge is underestimated. Three effects are left out of this estimate. The gap narrows on warming, which adds about 0.26 mV/K. At fixed gate doping the gate Fermi level sinks relative to the band edge, which adds about 0.07 to 0.16 mV/K for 10²⁰ to 2 × 10¹⁹ cm⁻³. These two bring the drift of φ_ms to about 1.1 to 1.2 mV/K. If the mismatch goes unnoticed, C_FB is computed with the wrong L, and the reading on the thicker sample moves by about −0.3 mV/K, against this drift. The net error is then about 0.8 to 0.9% per kelvin.

Finally, the charge is not a smooth sheet. The mean spacing is 1/√N_i = 21.5 nm, larger than either oxide thickness. For a point charge on the boundary between two half-spaces, the field is radial and has the same strength E(r) on both sides. Gauss's law over the two hemispheres gives

2πr²(ε_ox + ε_si)E = q,

and integration from r to infinity gives the potential

ψ(r) = q/[2π(ε_ox + ε_si)r].

At half the mean spacing this is 17.1 mV, comparable with the thermal voltage of 25.9 mV. Screening by the gate and by the holes is ignored; it lowers this value noticeably, because the gate is about as near as the neighbouring charges, but it does not remove the variation from point to point. The silicon bands are therefore not flat at every point at once, and the measured curve is smeared. When the mean silicon charge is zero, Gauss's law averaged over the area still relates the mean interface charge to the mean oxide field. The holes, however, respond nonlinearly to the local potential, so the voltage read at C_FB may shift somewhat, and by different amounts for the two thicknesses. That shift has not been calculated here, and 17.1 mV is neither its value nor a bound on it. The density found in (b) is thus an area average within the uniform-sheet model.

Calculated quantities

```
Oxide thicknesses: 10 and 20 nm
Flat-band shift, thick minus thin: -0.10 V
Relative permittivity of SiO2: 3.9
Relative permittivity of Si: 11.7
Vacuum permittivity: 8.8542e-12 F/m
Elementary charge: 1.6022e-19 C
Oxide permittivity: 3.4531e-11 F/m
Interface charge: 3.453e-04 C/m^2
Interface charge: 0.0345 uC/cm^2
Interface charge number: 2.155e+15 m^-2
Interface charge number: 2.155e+11 cm^-2
Temperature: 300 K
Acceptor density: 1.0e+16 cm^-3
Work-function term: -0.90 V
Debye length in Si: 40.9 nm
Simulated V_FB, thin oxide: -1.0000 V
Simulated V_FB, thick oxide: -1.1000 V
Sheet offset from Si: 1.0 nm
Result with offset sheet: 2.155e+11 cm^-2
V_FB change by offset, thin: 10.0 mV
Assumed bulk charge: 1.0e+16 cm^-3
Apparent result with bulk: 2.305e+11 cm^-2
Relative change by bulk: 7.0 %
V_FB second difference, 10/20/30 nm: -4.64 mV
Result, thick sheet 10% larger: 2.586e+11 cm^-2
Relative change by unequal sheets: 20.0 %
Assumed error of voltage shift: 5 mV
Assumed error of each thickness: 0.2 nm
Charge error from voltage: 5.0 %
Charge error from thickness: 2.8 %
Combined charge error: 5.7 %
Combined charge error: 1.2e+10 cm^-2
Oxide field at flat band: 0.100 MV/cm
Rough breakdown field: 10 MV/cm
Rough tunnel barrier: 3.1 eV
Rough tunnel mass: 0.4 electron masses
log10 tunnel transmission, thin: -49
Rough valence-band density: 3e+19 cm^-3
Acceptor/valence-band density ratio: 3.3e-04
Work-function drift, fixed gap: 0.82 mV/K
Charge error per K mismatch: 0.82 %
Mean spacing of charges: 21.5 nm
Point-charge potential at half spacing: 17.1 mV
Thermal voltage: 25.9 mV
```
